# Adatom Diffusion on a Square Lattice of Random Traps: a program that tests the result

```python
"""
Result under test: an adatom on a square lattice (spacing a) leaves site i at
rate k_i toward EACH of its four neighbours.  Its equilibrium diffusion
coefficient is D = a^2 / <1/k>, where <...> is the mean over sites.

Symbols: k = hop rate per neighbour; p = occupation probability;
D = diffusion coefficient, with mean squared displacement 4 D t;
q = wavevector; g = Boltzmann weight of a well relative to a normal site.
Tests use a = 1 and dimensionless rates; the example uses nm, s, eV and K.
A periodic cell of rates is repeated; displacements are never wrapped.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, vstack
from scipy.sparse.linalg import expm_multiply, spsolve

STEPS = [(1, 0), (-1, 0), (0, 1), (0, -1)]
rng = np.random.default_rng(12)


def trap_hops(k):
    """Equal rate k_i toward all four neighbours."""
    return {step: k for step in STEPS}


def generator(hops, q=(0.0, 0.0)):
    """Master-equation matrix of the cell, with a phase exp(i q.step)."""
    size = next(iter(hops.values())).shape[0]
    site = np.arange(size * size).reshape(size, size)
    matrix = np.zeros((size * size, size * size), complex)
    for (dx, dy), rate in hops.items():
        target = np.roll(site, (-dx, -dy), axis=(0, 1))
        phase = np.exp(1j * (q[0] * dx + q[1] * dy))
        np.add.at(matrix, (target.ravel(), site.ravel()), rate.ravel() * phase)
        matrix[site.ravel(), site.ravel()] -= rate.ravel()
    return matrix


def bloch_diffusion(hops, direction=(1.0, 0.0), q=0.01):
    """D from the slowest decay rate D q^2 of a long density wave."""
    unit = np.array(direction) / np.linalg.norm(direction)

    def estimate(length):
        values = np.linalg.eigvals(generator(hops, length * unit))
        return -values.real.max() / length**2
    return (4 * estimate(q) - estimate(2 * q)) / 3


def cell_conductance(bond_x, bond_y):
    """Effective conductance along x of a periodic network of bonds."""
    size = bond_x.shape[0]
    count = size * size
    site = np.arange(count).reshape(size, size)
    blocks = []
    for axis in (0, 1):
        head = np.roll(site, -1, axis=axis).ravel()
        rows = np.arange(count)
        blocks.append(coo_matrix(
            (np.r_[np.ones(count), -np.ones(count)],
             (np.r_[rows, rows], np.r_[head, site.ravel()])),
            shape=(count, count)))
    difference = vstack(blocks).tocsc()[:, 1:]      # first site is grounded
    weight = np.r_[bond_x.ravel(), bond_y.ravel()]
    drive = np.r_[np.ones(count), np.zeros(count)]
    stiffness = (difference.T @ diags(weight) @ difference).tocsc()
    potential = spsolve(stiffness, -(difference.T @ (weight * drive)))
    return drive @ (weight * (drive + difference @ potential)) / count


def landing_spectrum(k):
    """Decay exponents and weights of D(t) after landing uniformly."""
    root = np.sqrt(k.ravel())
    matrix = generator(trap_hops(k)).real
    symmetric = matrix * root[:, None] / root[None, :]
    values, vectors = eigh((symmetric + symmetric.T) / 2)
    return values, (vectors.T @ root)**2 / k.size


# ---- D from long density waves, in three directions, random rates ----
k_cell = np.exp(0.9 * rng.standard_normal((6, 6)))
D_formula = 1 / np.mean(1 / k_cell)
D_waves = [bloch_diffusion(trap_hops(k_cell), d)
           for d in ((1, 0), (0, 1), (1, 1))]
assert np.allclose(D_waves, D_formula, rtol=1e-5)

# ---- strongly correlated disorder: stripes of slow and fast sites ----
k_stripe = np.repeat(np.array([1, 1, 0.1, 3, 0.3, 1.0])[:, None], 6, axis=1)
D_stripe = [bloch_diffusion(trap_hops(k_stripe), d) for d in ((1, 0), (0, 1))]
assert np.allclose(D_stripe, 1 / np.mean(1 / k_stripe), rtol=1e-5)

# ---- equilibrium occupation reached from a single starting site ----
p_late = expm(generator(trap_hops(k_cell)).real * 400.0)[:, 0]
p_equilibrium = (1 / k_cell / np.sum(1 / k_cell)).ravel()
assert np.allclose(p_late, p_equilibrium, atol=1e-9)

# ---- displacements propagated on a large open lattice ----
cell, copies = 4, 15
k_small = np.exp(0.8 * rng.standard_normal((cell, cell)))
k_open = np.tile(k_small, (copies, copies))
width = cell * copies
X, Y = np.meshgrid(np.arange(width), np.arange(width), indexing="ij")
rows, cols, data = [], [], []
for dx, dy in STEPS:
    inside = ((X + dx >= 0) & (X + dx < width)
              & (Y + dy >= 0) & (Y + dy < width))
    origin = (X * width + Y)[inside]
    goal = ((X + dx) * width + Y + dy)[inside]
    rows += [goal, origin]
    cols += [origin, origin]
    data += [k_open[inside], -k_open[inside]]
open_matrix = coo_matrix(
    (np.concatenate(data), (np.concatenate(rows), np.concatenate(cols))),
    shape=(width**2, width**2)).tocsr()
first = cell * (copies // 2)
starts = [(first + i, first + j) for i in range(cell) for j in range(cell)]
P_start = np.zeros((width**2, len(starts)))
for column, (x0, y0) in enumerate(starts):
    P_start[x0 * width + y0, column] = 1.0
distance2 = np.array([((X - x0)**2 + (Y - y0)**2).ravel()
                      for x0, y0 in starts]).T


def mean_square(P):
    return np.sum(distance2 * P, axis=0)


start_weight = (1 / k_small / np.sum(1 / k_small)).ravel()
D_small = 1 / np.mean(1 / k_small)
spectrum, weights = landing_spectrum(k_small)
assert np.isclose(weights[-1], D_small, rtol=1e-9)
open_results, landing_results = [], []
for time in (0.2, 1.0, 4.0):
    P_now = expm_multiply(open_matrix * time, P_start)
    open_results.append(start_weight @ mean_square(P_now) / (4 * time))
    mean_rate = k_open.ravel() @ P_now
    landing_results.append(mean_rate.mean())
    assert np.isclose(mean_rate.mean(), weights @ np.exp(spectrum * time),
                      rtol=1e-6)
    if time == 1.0:      # growth law of the displacement, for every start
        h = 1e-3
        growth = (mean_square(expm_multiply(open_matrix * h, P_now))
                  - mean_square(expm_multiply(open_matrix * -h, P_now))) / (2*h)
        assert np.allclose(growth, 4 * mean_rate, rtol=1e-4)
assert np.allclose(open_results, D_small, rtol=1e-6)
assert k_small.mean() > landing_results[0] > landing_results[1]
assert landing_results[1] > landing_results[2] > D_small

# ---- Fick's law: steady current through a slab of four repeated cells ----
k_slab = np.tile(k_cell, (4, 1))
nx, ny = k_slab.shape
balance, supply = np.zeros((nx * ny, nx * ny)), np.zeros(nx * ny)
for x in range(nx):
    for y in range(ny):
        here = x * ny + y
        balance[here, here] -= 4 * k_slab[x, y]
        for dx, dy in STEPS:
            if 0 <= x + dx < nx:
                balance[(x + dx) * ny + (y + dy) % ny, here] += k_slab[x, y]
        if x == 0:
            supply[here] = 1.0
p_slab = np.linalg.solve(balance, -supply).reshape(nx, ny)
ramp = k_slab * p_slab
assert np.allclose(np.diff(ramp, axis=0), -1 / (nx + 1), atol=1e-10)
current = np.mean(ramp[11] - ramp[12])
density = p_slab.reshape(4, 6, ny).mean(axis=(1, 2))
D_fick = current * 6 / (density[1] - density[2])
assert np.isclose(D_fick, D_formula, rtol=1e-8)

# ---- unequal exits: the formula must fail, the cell problem must hold ----
bond_x, bond_y = np.exp(1.0 * rng.standard_normal((2, 6, 6)))
well = 1 / k_cell
unequal = {(1, 0): bond_x / well, (-1, 0): np.roll(bond_x, 1, 0) / well,
           (0, 1): bond_y / well, (0, -1): np.roll(bond_y, 1, 1) / well}
D_unequal = bloch_diffusion(unequal)
assert np.isclose(D_unequal, cell_conductance(bond_x, bond_y) / well.mean(),
                  rtol=1e-5)
D_misused = 1 / np.mean(1 / (sum(unequal.values()) / 4))
assert abs(D_misused / D_unequal - 1) > 0.02

# ---- extra hops: double jumps (share s) and diagonal hops (ratio r) ----
s_test, r_test = 0.07, 0.05
extra = {step: (1 - s_test) * k_cell for step in STEPS}
extra.update({(2*dx, 2*dy): s_test * k_cell for dx, dy in STEPS})
assert np.isclose(bloch_diffusion(extra), D_formula * (1 + 3 * s_test),
                  rtol=1e-5)
extra = trap_hops(k_cell)
extra.update({(i, j): r_test * k_cell for i in (1, -1) for j in (1, -1)})
assert np.isclose(bloch_diffusion(extra), D_formula * (1 + 2 * r_test),
                  rtol=1e-5)

# ---- worked example: rough Cu(100) regime plus chosen trap disorder ----
kB = const.k / const.e                    # eV/K
planck = const.h / const.e                # eV s
spacing, barrier, prefactor = 0.26, 0.50, 1e12      # nm, eV, 1/s
share, depth, T = 0.10, 0.10, 300.0                 # -, eV, K
travel, coverage = 10.0, 1e-3                       # nm, monolayers
saddle_follow, double_share, exchange_extra = 0.5, 0.01, 0.20


def example(temperature):
    beta = 1 / (kB * temperature)
    k_normal = prefactor * np.exp(-beta * barrier)
    k_trap = prefactor * np.exp(-beta * (barrier + depth))
    mean_inverse = (1 - share) / k_normal + share / k_trap
    trapped = share / k_trap / mean_inverse
    return k_normal, k_trap, mean_inverse, spacing**2 / mean_inverse, trapped


k0, kt, mean_inverse, D, trapped = example(T)
g = k0 / kt
activation = barrier + trapped * depth
beta0, db = 1 / (kB * T), 1e-3
slope = -(np.log(example(1 / (kB * (beta0 + db)))[3])
          - np.log(example(1 / (kB * (beta0 - db)))[3])) / (2 * db)
assert np.isclose(slope, activation, atol=1e-6)


def trap_weights(size):
    wells = np.ones(size * size)
    chosen = rng.choice(size * size, round(share * size * size), replace=False)
    wells[chosen] = g
    return wells.reshape(size, size)


D_wave = spacing**2 * k0 * bloch_diffusion(trap_hops(1 / trap_weights(10)))
assert np.isclose(D_wave, D, rtol=1e-4)

# landing transient, for two cell sizes
travel_time = travel**2 / (4 * D)
relaxation, excess = {}, {}
for size in (20, 40):
    values, weights = landing_spectrum(1 / trap_weights(size))
    final = weights[-1]
    assert np.isclose(final * spacing**2 * k0, D, rtol=1e-7)
    relaxation[size] = brentq(
        lambda t: weights @ np.exp(values * t) - 1.1 * final, 0, 1e4) / k0
    tau = travel_time * k0
    gain = weights[:-1] @ (np.expm1(values[:-1] * tau) / values[:-1])
    excess[size] = 100 * gain / (final * tau)
assert relaxation[40] < travel_time

# saddles beside traps lowered by a part of the mean well shift of both ends
saddle = {}
for size, samples in ((20, 24), (40, 12)):
    changes = []
    for _ in range(samples):
        wells = trap_weights(size)
        bonds = [(wells * np.roll(wells, -1, axis))**(saddle_follow / 2)
                 for axis in (0, 1)]
        changes.append(100 * (cell_conductance(*bonds) - 1))
    saddle[size] = (np.mean(changes), np.std(changes, ddof=1) / samples**0.5)
assert abs(saddle[20][0] - saddle[40][0]) < 1.0     # sampling noise, percent

exchange = 100 * 2 * np.exp(-exchange_extra / (kB * T))
tunnelling = 100 * (planck * prefactor / (kB * T))**2 / 24
trap_filled = 100 * coverage * g / (1 - share + share * g)

print("TESTS (a = 1, dimensionless rates)")
print(f"random 6x6 cell, 1/<1/k>: {D_formula:.6f}")
print("  D from waves along x, y, diagonal:",
      " ".join(f"{v:.6f}" for v in D_waves))
print(f"  D from steady current: {D_fick:.6f}")
print(f"striped cell, 1/<1/k>: {1 / np.mean(1 / k_stripe):.6f}")
print(f"  D across, along stripes: {D_stripe[0]:.6f} {D_stripe[1]:.6f}")
print(f"open lattice, 1/<1/k>: {D_small:.6f}; <k>: {k_small.mean():.6f}")
print("  <r^2>/4t, equilibrium start, t=0.2,1,4:",
      " ".join(f"{v:.6f}" for v in open_results))
print("  D(t), uniform start, t=0.2,1,4:",
      " ".join(f"{v:.6f}" for v in landing_results))
print(f"unequal exits: D along x {D_unequal:.4f}, formula {D_misused:.4f}")
print("EXAMPLE INPUTS (rough Cu(100) regime; chosen traps)")
print(f"spacing {spacing:.2f} nm; normal barrier {barrier:.2f} eV")
print(f"prefactor per neighbour {prefactor:.1e} 1/s")
print(f"trap share {share:.2f}; extra depth {depth:.2f} eV; T {T:.0f} K")
print("EXAMPLE RESULTS")
print(f"thermal energy kB T: {kB * T:.5f} eV")
print(f"k normal site: {k0:.1f} 1/s; k trap: {kt:.2f} 1/s")
print(f"weight ratio g: {g:.2f}; slowing factor: {k0 * mean_inverse:.3f}")
print(f"<1/k>: {mean_inverse:.4e} s")
print(f"D without traps: {spacing**2 * k0:.1f} nm^2/s")
print(f"D with traps: {D:.2f} nm^2/s = {D * 1e-14:.3e} cm^2/s")
print(f"D from wave on 10x10 cell: {D_wave:.2f} nm^2/s")
print(f"a^2<k>, value just after uniform landing: "
      f"{spacing**2 * ((1 - share) * k0 + share * kt):.1f} nm^2/s")
print(f"share of time in traps: {trapped:.4f}")
print(f"activation energy: {activation:.4f} eV; from slope {slope:.4f} eV")
for temperature in (250.0, 300.0, 350.0, 400.0):
    row = example(temperature)
    print(f"  T {temperature:.0f} K: D {row[3]:.3e} nm^2/s, "
          f"activation {barrier + row[4] * depth:.4f} eV")
print("LANDING TRANSIENT")
print(f"time to travel {travel:.0f} nm at D: {travel_time:.3f} s")
for size in (20, 40):
    print(f"  cell {size}: D(t) within 10% after {1e3*relaxation[size]:.2f} ms;"
          f" <r^2> excess at travel time {excess[size]:.2f} %")
print("NEGLECTED EFFECTS AT 300 K (change of D unless stated)")
print(f"saddles follow wells by factor {saddle_follow:.1f} (rough):")
for size in (20, 40):
    print(f"  cell {size}: {saddle[size][0]:+.2f} % "
          f"(standard error {saddle[size][1]:.2f} %)")
print(f"double jumps, share {double_share:.2f} (rough): "
      f"{300 * double_share:+.1f} %")
print(f"exchange, {exchange_extra:.2f} eV higher (assumed): {exchange:+.3f} %")
print(f"tunnelling, Wigner estimate: {tunnelling:+.3f} %")
print(f"chance a trap is filled at {coverage:.3f} monolayer: "
      f"{trap_filled:.2f} %")
print("no test failed")
```

Output:

```
TESTS (a = 1, dimensionless rates)
random 6x6 cell, 1/<1/k>: 0.708176
  D from waves along x, y, diagonal: 0.708176 0.708176 0.708176
  D from steady current: 0.708176
striped cell, 1/<1/k>: 0.360000
  D across, along stripes: 0.360000 0.360000
open lattice, 1/<1/k>: 0.853824; <k>: 1.306512
  <r^2>/4t, equilibrium start, t=0.2,1,4: 0.853824 0.853824 0.853824
  D(t), uniform start, t=0.2,1,4: 1.030748 0.907009 0.857776
unequal exits: D along x 0.7083, formula 1.0164
EXAMPLE INPUTS (rough Cu(100) regime; chosen traps)
spacing 0.26 nm; normal barrier 0.50 eV
prefactor per neighbour 1.0e+12 1/s
trap share 0.10; extra depth 0.10 eV; T 300 K
EXAMPLE RESULTS
thermal energy kB T: 0.02585 eV
k normal site: 3984.5 1/s; k trap: 83.26 1/s
weight ratio g: 47.85; slowing factor: 5.685
<1/k>: 1.4269e-03 s
D without traps: 269.3 nm^2/s
D with traps: 47.37 nm^2/s = 4.737e-13 cm^2/s
D from wave on 10x10 cell: 47.37 nm^2/s
a^2<k>, value just after uniform landing: 243.0 nm^2/s
share of time in traps: 0.8417
activation energy: 0.5842 eV; from slope 0.5842 eV
  T 250 K: D 4.993e-01 nm^2/s, activation 0.5920 eV
  T 300 K: D 4.737e+01 nm^2/s, activation 0.5842 eV
  T 350 K: D 1.168e+03 nm^2/s, activation 0.5754 eV
  T 400 K: D 1.247e+04 nm^2/s, activation 0.5669 eV
LANDING TRANSIENT
time to travel 10 nm at D: 0.528 s
  cell 20: D(t) within 10% after 4.33 ms; <r^2> excess at travel time 0.79 %
  cell 40: D(t) within 10% after 7.21 ms; <r^2> excess at travel time 1.31 %
NEGLECTED EFFECTS AT 300 K (change of D unless stated)
saddles follow wells by factor 0.5 (rough):
  cell 20: +22.82 % (standard error 0.11 %)
  cell 40: +22.82 % (standard error 0.10 %)
double jumps, share 0.01 (rough): +3.0 %
exchange, 0.20 eV higher (assumed): +0.087 %
tunnelling, Wigner estimate: +0.107 %
chance a trap is filled at 0.001 monolayer: 0.84 %
no test failed
```
